# Faber-Ziman weights for neutron diffraction from silica: test program

```python
"""Neutron Faber-Ziman weights of silica.
Result under test: S(Q) = sum of w_ij S_ij(Q) over distinct pairs, with
  w_ii = (c_i b_i / <b>)^2,  w_ij = 2 c_i c_j b_i b_j / <b>^2  (i != j),
where c = atomic fraction, b = coherent scattering length (fm),
<b> = sum c_i b_i, and S_ij = Faber-Ziman partial structure factor.
A shell of n_ij neighbours j around i has area w_ij n_ij / c_j in the
total radial distribution.  Silica: about 0.07, 0.39 and 0.54.
"""
import itertools
import numpy as np
from scipy import constants as const

B_SI, B_O = 4.149, 5.803          # fm


def pair_weights(counts, lengths):
    """Weights of distinct pairs, from atom counts and scattering lengths."""
    amplitude = np.array(counts, float) * np.array(lengths, float)
    fraction = amplitude / amplitude.sum()
    size = len(fraction)
    return {(i, j): (1 if i == j else 2) * fraction[i] * fraction[j]
            for i in range(size) for j in range(i, size)}


def silica_weights(b_si=B_SI, b_o=B_O, oxygen=2.0):
    w = pair_weights([1, oxygen], [b_si, b_o])
    return np.array([w[0, 0], w[0, 1], w[1, 1]])


c_si, c_o = 1 / 3, 2 / 3
b_mean = c_si * B_SI + c_o * B_O
b_square_mean = c_si * B_SI**2 + c_o * B_O**2
weights = silica_weights()
assert np.all(np.round(weights, 2) == np.array([0.07, 0.39, 0.54]))
assert abs((b_square_mean - b_mean**2)
           - c_si * c_o * (B_O - B_SI)**2) < 1e-12

# Periodic tetrahedral network: Si on diamond sites, O at bond midpoints.
cell_edge = 0.716                 # nm, rough size of ideal cristobalite
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 4
si_cell = np.vstack([fcc, fcc + 0.25])
o_cell = np.vstack([fcc + bond / 2 for bond in bonds])
shifts = np.array(list(itertools.product(range(2), repeat=3)))
si_sites = np.vstack([si_cell + s for s in shifts]) * cell_edge
o_sites = np.vstack([o_cell + s for s in shifts]) * cell_edge
sites = np.vstack([si_sites, o_sites])
n_si, n_atoms = len(si_sites), len(sites)
box = 2 * cell_edge
b_atoms = np.array([B_SI] * n_si + [B_O] * (n_atoms - n_si))

# Total from amplitudes, partials from pair sums, weights from least squares.
rng = np.random.default_rng(7)
moved = sites + rng.normal(0, 0.03, sites.shape)
separation = moved[:, None, :] - moved[None, :, :]
integers = rng.integers(-8, 9, (250, 3))
integers = integers[np.any(integers != 0, axis=1)]
total_part, partial_part = [], []
for q in 2 * np.pi / box * integers:
    intensity = abs(np.sum(b_atoms * np.exp(1j * moved @ q)))**2 / n_atoms
    total_part.append((intensity - np.mean(b_atoms**2))
                      / np.mean(b_atoms)**2)
    cosine = np.cos(separation @ q)
    np.fill_diagonal(cosine, 0.0)
    partial_part.append([
        cosine[:n_si, :n_si].sum() / (n_atoms * c_si**2),
        cosine[:n_si, n_si:].sum() / (n_atoms * c_si * c_o),
        cosine[n_si:, n_si:].sum() / (n_atoms * c_o**2)])
fitted, _, rank, _ = np.linalg.lstsq(
    np.array(partial_part), np.array(total_part), rcond=None)
fit_error = np.max(abs(fitted - weights))
assert rank == 3 and fit_error < 1e-9

# Shell areas: formula against a b-weighted count of all pairs by distance.
neighbours = np.array([4, 4, 6])  # Si-Si, Si-O, O-O
areas = weights * neighbours / np.array([c_si, c_o, c_o])
ideal = sites[:, None, :] - sites[None, :, :]
ideal -= box * np.round(ideal / box)
distance = np.linalg.norm(ideal, axis=2)
shell_radii = cell_edge * np.array([np.sqrt(3) / 4, np.sqrt(3) / 8,
                                    1 / np.sqrt(8)])
products = np.outer(b_atoms, b_atoms)
counted = np.array([products[abs(distance - r) < 1e-6].sum()
                    for r in shell_radii]) / n_atoms / b_atoms.mean()**2
assert np.allclose(areas, counted, rtol=1e-10)

# X-ray comparison in the forward limit: atomic numbers replace b.
xray = silica_weights(14, 8)

# Neglected effects.
rounding = max(np.max(abs(silica_weights(B_SI + s, B_O + t) - weights))
               for s in (-5e-4, 5e-4) for t in (-5e-4, 5e-4))
oh_mass_fraction, b_h = 1e-3, -3.7
m_si, m_o, m_h = 28.086, 15.999, 1.008      # g/mol
m_silica, m_water = m_si + 2 * m_o, 2 * m_h + m_o
water = (oh_mass_fraction * m_silica
         / (2 * (m_o + m_h) - oh_mass_fraction * m_water))
oh_counts = np.array([1, 2 + water, 2 * water])
assert abs(oh_counts[2] * (m_o + m_h) / (oh_counts @ [m_si, m_o, m_h])
           - oh_mass_fraction) < 1e-12
wet = pair_weights(oh_counts, [B_SI, B_O, b_h])
wet_main = np.array([wet[0, 0], wet[0, 1], wet[1, 1]])
wet_h = wet[0, 2] + wet[1, 2] + wet[2, 2]
film = silica_weights(oxygen=1.9)

# Nuclear size only.  The neutron-electron interaction matters far more: at
# this Q it raises b by about 0.4% for Si and 0.2% for O.
q_high = 500.0                              # 1/nm
radius = 1.2 * 28**(1 / 3)                  # fm, rough nuclear radius
size_effect = (q_high * radius * 1e-6)**2 / 10
# Uniform-sphere form factor by quadrature, at an argument large enough to see.
x_test = 0.1
u = (np.arange(20000) + 0.5) / 20000
sphere = 3 * np.mean(u**2 * np.sinc(x_test * u / np.pi))
assert abs((1 - sphere) / (x_test**2 / 10) - 1) < 1e-3

wavelength, q_recoil = 0.05, 100.0          # nm, 1/nm
neutron_mev = (const.h / (wavelength * 1e-9))**2 / (
    2 * const.m_n) / const.e * 1e3
recoil_mev = (const.hbar * q_recoil * 1e9)**2 / (
    2 * m_o * const.atomic_mass) / const.e * 1e3

names = ["Si-Si", "Si-O", "O-O"]
print(f"b_Si = {B_SI:.3f} fm, b_O = {B_O:.3f} fm")
print(f"c_Si = {c_si:.4f}, c_O = {c_o:.4f}")
print(f"b_Si + 2 b_O = {B_SI + 2 * B_O:.3f} fm")
print(f"mean <b> = {b_mean:.4f} fm")
print(f"<b>^2 = {b_mean**2:.3f} fm^2 = {b_mean**2 / 100:.4f} barn/sr")
print(f"<b^2> = {b_square_mean:.3f} fm^2")
print(f"<b^2> - <b>^2 = {b_square_mean - b_mean**2:.3f} fm^2")
print(f"amplitude fraction f_Si = {c_si * B_SI / b_mean:.5f}")
print(f"amplitude fraction f_O = {c_o * B_O / b_mean:.5f}")
for name, w, f in zip(names, weights, fitted):
    print(f"weight {name}: formula {w:.5f}, from least squares {f:.5f}")
print(f"sum of weights = {weights.sum():.5f}")
print(f"largest least-squares difference = {fit_error:.1e}")
print(f"atoms in test network = {n_atoms}, wave vectors = {len(integers)}")
print(f"Si-O weight without factor 2 = {weights[1] / 2:.5f}")
print(f"sum without factor 2 = {weights.sum() - weights[1] / 2:.5f}")
print(f"sum if divided by <b^2> = {b_mean**2 / b_square_mean:.5f}")
for name, n, a, d in zip(names, neighbours, areas, counted):
    print(f"shell {name}: n = {n}, area {a:.4f}, direct count {d:.4f}")
for name, w in zip(names, xray):
    print(f"X-ray forward-limit weight {name} = {w:.4f}")
print(f"largest shift from rounding b by 0.0005 fm = {rounding:.1e}")
print(f"OH content = {oh_mass_fraction * 1e6:.0f} ppm by weight (rough)")
print(f"b_H = {b_h:.1f} fm (rough)")
print(f"H atomic fraction = {oh_counts[2] / oh_counts.sum():.2e}")
print(f"largest shift of main weights from OH = "
      f"{np.max(abs(wet_main - weights)):.1e}")
print(f"total weight of pairs with H = {wet_h:.2e}")
for name, w, d in zip(names, film, film - weights):
    print(f"SiO1.9 weight {name} = {w:.4f}, shift {d:+.4f}")
print(f"nuclear radius of Si = {radius:.2f} fm (rough)")
print(f"relative drop of b from nuclear size alone at Q = {q_high:.0f} 1/nm: {size_effect:.1e}")
print(f"neutron energy at {wavelength:.2f} nm = {neutron_mev:.0f} meV")
print(f"free O recoil at Q = {q_recoil:.0f} 1/nm = {recoil_mev:.1f} meV")
print(f"recoil / neutron energy = {recoil_mev / neutron_mev:.3f}")
print("all good")
```

It prints:

```
b_Si = 4.149 fm, b_O = 5.803 fm
c_Si = 0.3333, c_O = 0.6667
b_Si + 2 b_O = 15.755 fm
mean <b> = 5.2517 fm
<b>^2 = 27.580 fm^2 = 0.2758 barn/sr
<b^2> = 28.188 fm^2
<b^2> - <b>^2 = 0.608 fm^2
amplitude fraction f_Si = 0.26334
amplitude fraction f_O = 0.73666
weight Si-Si: formula 0.06935, from least squares 0.06935
weight Si-O: formula 0.38799, from least squares 0.38799
weight O-O: formula 0.54266, from least squares 0.54266
sum of weights = 1.00000
largest least-squares difference = 1.1e-15
atoms in test network = 192, wave vectors = 250
Si-O weight without factor 2 = 0.19399
sum without factor 2 = 0.80601
sum if divided by <b^2> = 0.97843
shell Si-Si: n = 4, area 0.8322, direct count 0.8322
shell Si-O: n = 4, area 2.3279, direct count 2.3279
shell O-O: n = 6, area 4.8839, direct count 4.8839
X-ray forward-limit weight Si-Si = 0.2178
X-ray forward-limit weight Si-O = 0.4978
X-ray forward-limit weight O-O = 0.2844
largest shift from rounding b by 0.0005 fm = 5.9e-05
OH content = 1000 ppm by weight (rough)
b_H = -3.7 fm (rough)
H atomic fraction = 1.18e-03
largest shift of main weights from OH = 1.2e-03
total weight of pairs with H = -1.66e-03
SiO1.9 weight Si-Si = 0.0748, shift +0.0054
SiO1.9 weight Si-O = 0.3973, shift +0.0093
SiO1.9 weight O-O = 0.5279, shift -0.0147
nuclear radius of Si = 3.64 fm (rough)
relative drop of b from nuclear size alone at Q = 500 1/nm: 3.3e-07
neutron energy at 0.05 nm = 327 meV
free O recoil at Q = 100 1/nm = 13.1 meV
recoil / neutron energy = 0.040
all good
```
